# Oxygen-vacancy segregation to grain boundaries: why the Boltzmann factor multiplies odds: verification in Python

```python
"""
Langmuir-McLean segregation of neutral oxygen vacancies to grain boundaries.
Result under test:
    xg/(1-xg) = xb/(1-xb) * exp(Es/kT)
xb, xg : vacancy-occupied fractions of bulk and grain-boundary oxygen sites
Es     : energy gained when a vacancy moves from bulk to boundary (eV)
kT     : thermal energy (eV)
The law is compared with complete canonical sums over all distributions of a
fixed number of vacancies. Neglected effects are then sized.
"""
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gammaln

K_EV = k_joule / e_charge


def boundary_occupancy(xb, energy, temperature):
    odds = xb / (1 - xb) * np.exp(energy / (K_EV * temperature))
    return odds / (1 + odds)


def log_binomial(total, chosen):
    return gammaln(total + 1) - gammaln(chosen + 1) - gammaln(total - chosen + 1)


def canonical_sum(n_bulk, n_boundary, n_vac, energy, temperature):
    """Mean bulk and boundary occupancies, and most probable boundary count."""
    count = np.arange(0, min(n_vac, n_boundary) + 1, dtype=float)
    log_weight = (log_binomial(n_boundary, count)
                  + log_binomial(n_bulk, n_vac - count)
                  + count * energy / (K_EV * temperature))
    weight = np.exp(log_weight - log_weight.max())
    mean = np.sum(count * weight) / np.sum(weight)
    peak = count[np.argmax(log_weight)]
    return (n_vac - mean) / n_bulk, mean / n_boundary, peak


def lattice_occupancy(rows, cols, odds, pair_energy, temperature):
    """Full enumeration of a periodic square lattice of boundary sites."""
    states = np.arange(2 ** (rows * cols), dtype=np.int64)
    occupied = np.zeros(states.size, dtype=np.int16)
    pairs = np.zeros(states.size, dtype=np.int16)
    for i in range(rows):
        for j in range(cols):
            here = (states >> (i * cols + j)) & 1
            right = (states >> (i * cols + (j + 1) % cols)) & 1
            below = (states >> (((i + 1) % rows) * cols + j)) & 1
            occupied += here.astype(np.int16)
            pairs += (here * (right + below)).astype(np.int16)
    weight = np.exp(occupied * np.log(odds)
                    - pairs * pair_energy / (K_EV * temperature))
    return np.sum(occupied * weight) / np.sum(weight) / (rows * cols)


# Inputs of the exercise
xb, T, Es = 1e-4, 900.0, 0.5
kT = K_EV * T
factor = np.exp(Es / kT)
odds = xb / (1 - xb) * factor
xg = boundary_occupancy(xb, Es, T)
dilute = xb * factor

# Canonical sums at two sizes: the law must emerge as the system grows
errors = []
for scale in (1, 10):
    nb, ng = 4_000_000 * scale, 4_000 * scale
    nv = int(round(nb * xb + ng * xg))
    xb_sum, xg_sum, peak = canonical_sum(nb, ng, nv, Es, T)
    errors.append(abs(xg_sum / boundary_occupancy(xb_sum, Es, T) - 1))
    peak_law = boundary_occupancy((nv - peak) / nb, Es, T)
    # the peak is an integer, so agreement is limited to about one vacancy
    assert abs(peak - ng * peak_law) < 2
assert errors[0] < 1e-3 and errors[1] < 1e-4
assert 5 < errors[0] / errors[1] < 20
assert abs(xb_sum / xb - 1) < 1e-3 and 0.055 < xg_sum < 0.065

# Other energies and temperatures, including repulsion from the boundary
for energy, temperature in ((0.3, 1200.0), (0.7, 900.0), (-0.1, 900.0)):
    b, g, _ = canonical_sum(4_000_000, 4_000, 1500, energy, temperature)
    # tolerance covers fluctuations of a finite set of vacancies
    assert abs(g / boundary_occupancy(b, energy, temperature) - 1) < 2e-3
b_sat, g_sat, _ = canonical_sum(4_000_000, 4_000, 1500, 0.7, 900.0)
dilute_sat = b_sat * np.exp(0.7 / kT)
assert dilute_sat > 1.2 * g_sat

# Film geometry, and the different problem of a closed film
grain_nm, width_nm, site_density = 10.0, 0.5, 5.5e22
f = 1 - (1 - width_nm / grain_nm) ** 2
average = f * xg + (1 - f) * xb
xb_closed = brentq(lambda b: f * boundary_occupancy(b, Es, T)
                   + (1 - f) * b - xb, 1e-12, xb, xtol=1e-16)
xg_closed = boundary_occupancy(xb_closed, Es, T)
all_sites = 10_000_000
ng_closed = int(round(f * all_sites))
b_count, g_count, _ = canonical_sum(all_sites - ng_closed, ng_closed,
                                    int(round(xb * all_sites)), Es, T)
assert abs(g_count / xg_closed - 1) < 1e-3
assert abs(b_count / xb_closed - 1) < 1e-3
assert xg_closed < 0.1 * xg

# Neglected effects
low_E, high_E = (boundary_occupancy(xb, Es + d, T) for d in (-0.05, 0.05))
spread = 0.1
xg_spread = quad(lambda u: boundary_occupancy(xb, Es + spread * u, T)
                 * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), -8, 8)[0]
low_S, high_S = (boundary_occupancy(xb, Es + s * kT, T) for s in (-1, 1))
pair = 0.05
assert abs(lattice_occupancy(4, 4, odds, 0.0, T) / xg - 1) < 1e-10
repel = lattice_occupancy(4, 5, odds, pair, T)
attract = lattice_occupancy(4, 5, odds, -pair, T)
for value, sign in ((repel, 1), (attract, -1)):
    # remaining difference is the finite lattice size
    assert abs(lattice_occupancy(4, 4, odds, sign * pair, T) / value - 1) < 0.01
assert repel < xg < attract
potential = 0.1
xg_charged = boundary_occupancy(xb, Es - 2 * potential, T)

# Kinetics: uncorrelated hops on a cubic lattice
hop_nm, attempt, T_use = 0.26, 1e13, 358.0
barriers = (2.0, 2.4)
hops = (grain_nm / 2 / hop_nm) ** 2
rng = np.random.default_rng(7)
n_steps, n_walkers = int(round(hops)), 4000
axis = rng.integers(0, 3, (n_walkers, n_steps))
step = rng.choice([-1, 1], (n_walkers, n_steps))
r2 = sum(np.sum(step * (axis == a), axis=1) ** 2 for a in range(3))
# sampling error of the mean is near 1.3 percent
assert abs(r2.mean() / n_steps - 1) < 0.07
walk_times = [hops / attempt * np.exp(Em / kT) for Em in barriers]
wait_times = [np.exp(Em / (K_EV * T_use)) / attempt for Em in barriers]
year = 365.25 * 24 * 3600
assert min(wait_times) > 10 * year

print(f"Bulk vacancy occupancy xb: {xb:.4f}")
print(f"Temperature: {T:.0f} K")
print(f"Segregation energy Es: {Es:.2f} eV")
print(f"Thermal energy kT: {kT:.5f} eV")
print(f"Es/kT: {Es / kT:.4f}")
print(f"Boltzmann factor exp(Es/kT): {factor:.1f}")
print(f"Boundary odds r: {odds:.5f}")
print(f"Boundary occupancy xg: {xg:.5f} = {100 * xg:.2f} percent")
print(f"Dilute estimate xb exp(Es/kT): {dilute:.5f}")
print(f"Dilute estimate too high by: {100 * (dilute / xg - 1):.1f} percent")
print(f"Canonical sum, bulk sites: {nb}, boundary sites: {ng}")
print(f"Canonical sum, vacancies: {nv}")
print(f"Canonical sum, bulk occupancy: {xb_sum:.4e}")
print(f"Canonical sum, boundary occupancy: {xg_sum:.5f}")
print(f"Relative error of law, small system: {errors[0]:.1e}")
print(f"Relative error of law, tenfold system: {errors[1]:.1e}")
print(f"Larger filling (Es = 0.7 eV), canonical xg: {g_sat:.3f}")
print(f"Larger filling, dilute estimate: {dilute_sat:.3f}")
print(f"Grain width including boundary: {grain_nm:.1f} nm; boundary width: {width_nm:.1f} nm")
print(f"Boundary site fraction f: {f:.4f}")
print(f"Average vacancy occupancy of film: {average:.5f}")
print(f"Oxygen site density (rough): {site_density:.1e} cm^-3")
print(f"Bulk vacancy density: {xb * site_density:.1e} cm^-3")
print(f"Boundary vacancy density: {xg * site_density:.1e} cm^-3")
print(f"Closed film with average 0.0001, xb: {xb_closed:.3e}")
print(f"Closed film with average 0.0001, xg: {xg_closed:.3e}")
print(f"xg for Es lower by 0.05 eV: {low_E:.4f}")
print(f"xg for Es higher by 0.05 eV: {high_E:.4f}")
print(f"Mean xg for Gaussian spread {spread:.1f} eV: {xg_spread:.4f}")
print(f"xg for segregation entropy -1 k: {low_S:.4f}")
print(f"xg for segregation entropy +1 k: {high_S:.4f}")
print(f"xg with neighbour repulsion {pair:.2f} eV: {repel:.4f}")
print(f"xg with neighbour attraction {pair:.2f} eV: {attract:.4f}")
print(f"xg for charge +2e and boundary at +{potential:.1f} V: {xg_charged:.5f}")
print(f"Hop length: {hop_nm:.2f} nm; attempt rate: {attempt:.0e} s^-1")
print(f"Hops for rms displacement of half a grain: {hops:.0f}")
for Em, walk, wait in zip(barriers, walk_times, wait_times):
    print(f"Barrier {Em:.1f} eV, time for these hops at 900 K: {walk:.2g} s")
    print(f"Barrier {Em:.1f} eV, one hop at {T_use:.0f} K: {wait / year:.1e} years")
print("every check passed")
```

Running it gives:

```
Bulk vacancy occupancy xb: 0.0001
Temperature: 900 K
Segregation energy Es: 0.50 eV
Thermal energy kT: 0.07756 eV
Es/kT: 6.4470
Boltzmann factor exp(Es/kT): 630.8
Boundary odds r: 0.06308
Boundary occupancy xg: 0.05934 = 5.93 percent
Dilute estimate xb exp(Es/kT): 0.06308
Dilute estimate too high by: 6.3 percent
Canonical sum, bulk sites: 40000000, boundary sites: 40000
Canonical sum, vacancies: 6374
Canonical sum, bulk occupancy: 1.0001e-04
Canonical sum, boundary occupancy: 0.05934
Relative error of law, small system: 8.9e-05
Relative error of law, tenfold system: 8.9e-06
Larger filling (Es = 0.7 eV), canonical xg: 0.319
Larger filling, dilute estimate: 0.468
Grain width including boundary: 10.0 nm; boundary width: 0.5 nm
Boundary site fraction f: 0.0975
Average vacancy occupancy of film: 0.00588
Oxygen site density (rough): 5.5e+22 cm^-3
Bulk vacancy density: 5.5e+18 cm^-3
Boundary vacancy density: 3.3e+21 cm^-3
Closed film with average 0.0001, xb: 1.604e-06
Closed film with average 0.0001, xg: 1.011e-03
xg for Es lower by 0.05 eV: 0.0320
xg for Es higher by 0.05 eV: 0.1073
Mean xg for Gaussian spread 0.1 eV: 0.1011
xg for segregation entropy -1 k: 0.0227
xg for segregation entropy +1 k: 0.1464
xg with neighbour repulsion 0.05 eV: 0.0537
xg with neighbour attraction 0.05 eV: 0.0748
xg for charge +2e and boundary at +0.1 V: 0.00476
Hop length: 0.26 nm; attempt rate: 1e+13 s^-1
Hops for rms displacement of half a grain: 370
Barrier 2.0 eV, time for these hops at 900 K: 5.9 s
Barrier 2.0 eV, one hop at 358 K: 4.5e+07 years
Barrier 2.4 eV, time for these hops at 900 K: 1e+03 s
Barrier 2.4 eV, one hop at 358 K: 1.9e+13 years
every check passed
```
